# Lehmann Representation of the Retarded Density Response: Poles and Residues: a numerical check

```python
"""Lehmann representation of the retarded density-density response.

Result under test, for site occupations n_i and a nondegenerate ground state:
  chi_ij(z) = sum_n [ rho_ni rho_nj* / (z - W_n) - rho_ni* rho_nj / (z + W_n) ]
z     = (hbar omega) + i eta, in eV
W_n   = E_n - E_0, excitation energy in eV
rho_n = <0| n_i |n>, transition density
Model: one spin-up and one spin-down electron on a few sites, with hopping
and on-site repulsion U. Inside the tests time is in units of hbar/eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import expm


def two_electrons(h, U):
    """Hamiltonian and site occupation operators in the basis |i up, j down>."""
    m = len(h)
    one = np.eye(m)
    H = np.kron(h, one) + np.kron(one, h) + U * np.diag(one.ravel())
    N = []
    for i in range(m):
        P = np.diag(one[i])
        N.append(np.kron(P, one) + np.kron(one, P))
    return H, N


def spectrum(H, N):
    E, C = np.linalg.eigh(H)
    rho = np.array([[C[:, 0].conj() @ n @ C[:, k] for n in N]
                    for k in range(1, len(E))])
    return E, C, E[1:] - E[0], rho


def lehmann(z, W, rho):
    up = np.einsum('ki,kj,k->ij', rho, rho.conj(), 1 / (z - W))
    down = np.einsum('ki,kj,k->ij', rho.conj(), rho, 1 / (z + W))
    return up - down


def linear_solve_response(z, H, N, E0, c0):
    """Response from first-order linear equations, without excited states."""
    A = H - E0 * np.eye(len(H))
    one = np.eye(len(H))
    B = np.column_stack([n @ c0 for n in N])
    return (B.conj().T @ np.linalg.solve(z * one - A, B)
            + (B.conj().T @ np.linalg.solve(-z * one - A, B)).T)


def contour_residue(center, H, N, E0, c0, W):
    """Residue matrix from a circle that encloses only the level at center."""
    d = np.abs(np.concatenate([W, -W, [0.0]]) - center)
    radius = 0.4 * d[d > 1e-6].min()
    steps = radius * np.exp(2j * np.pi * (np.arange(48) + 0.5) / 48)
    return sum(s * linear_solve_response(center + s, H, N, E0, c0)
               for s in steps) / 48


def level_residue(energy, W, rho):
    """Sum of products of transition densities over one level."""
    r = rho[np.abs(W - energy) < 1e-7]
    return np.einsum('ki,kj->ij', r, r.conj())


def check_all_residues(H, N, E, C, W, rho):
    for w in W:
        R = level_residue(w, W, rho)
        plus = contour_residue(w, H, N, E[0], C[:, 0], W)
        minus = contour_residue(-w, H, N, E[0], C[:, 0], W)
        assert np.allclose(plus, R, atol=1e-8)
        assert np.allclose(minus, -R.conj(), atol=1e-8)


# ---------- ring with magnetic flux: complex transition densities ----------
ring_U, phase = 3.0, 0.4
ring_sites = np.array([0.0, 0.5, -0.3])
hop = -np.exp(1j * phase)
h_ring = np.diag(ring_sites).astype(complex)
for i in range(3):
    j = (i + 1) % 3
    h_ring[i, j] += hop
    h_ring[j, i] += np.conj(hop)
H, N = two_electrons(h_ring, ring_U)
E, C, W, rho = spectrum(H, N)
c0 = C[:, 0]
assert W[0] > 0.1                      # nondegenerate ground state
check_all_residues(H, N, E, C, W, rho)

# spin selection: exchange-odd spatial states are triplets and must be dark
swap = np.zeros((9, 9))
for i in range(3):
    for j in range(3):
        swap[3 * i + j, 3 * j + i] = 1
parity = np.array([(C[:, k].conj() @ swap @ C[:, k]).real
                   for k in range(1, 9)])
strength = np.sum(np.abs(rho)**2, axis=1)
triplet = parity < 0
assert np.allclose(np.abs(parity), 1, atol=1e-8)
assert triplet.sum() == 3 and strength[triplet].max() < 1e-16
assert strength[~triplet].min() > 1e-8

# sudden kick on site 2, response on site 1, against commutator and sum
A = H - E[0] * np.eye(9)
kick = 1e-4
for tau in (0.7, 2.3, 5.1):
    Ut = expm(-1j * A * tau)
    dens = []
    for s in (kick, -kick):
        psi = Ut @ expm(-1j * s * N[1]) @ c0
        dens.append((psi.conj() @ N[0] @ psi).real)
    kicked = (dens[0] - dens[1]) / (2 * kick)
    n_tau = Ut.conj().T @ N[0] @ Ut
    commutator = -1j * (c0.conj() @ (n_tau @ N[1] - N[1] @ n_tau) @ c0)
    term = np.sum(rho[:, 0] * rho[:, 1].conj() * np.exp(-1j * W * tau))
    spectral = -1j * (term - np.conj(term))
    assert abs(kicked - commutator) < 1e-6
    assert abs(spectral - commutator) < 1e-10

# transform of the commutator by quadrature
drive_w, drive_eta = 1.5, 0.4
z = drive_w + 1j * drive_eta
chi_ring = lehmann(z, W, rho)
dt = 0.01
times = dt * np.arange(5001)
Ustep = expm(-1j * A * dt)
vec = N[1] @ c0
bra = (N[0] @ c0).conj()
signal = np.empty(len(times))
for k in range(len(times)):
    signal[k] = 2 * (bra @ vec).imag
    vec = Ustep @ vec
transform = simpson(signal * np.exp(1j * z * times), x=times)
assert abs(transform - chi_ring[0, 1]) < 1e-5


# growing harmonic drive, full time-dependent Schroedinger equation
def driven_density(amplitude, wave):
    def rhs(t, y):
        f = amplitude * np.exp(drive_eta * t) * wave(drive_w * t)
        return -1j * (A @ y + f * (N[1] @ y))
    sol = solve_ivp(rhs, (-45.0, 0.0), c0.astype(complex), method='DOP853',
                    rtol=1e-10, atol=1e-12)
    y = sol.y[:, -1]
    return (y.conj() @ N[0] @ y).real / np.vdot(y, y).real


amp = 1e-3
in_phase = (driven_density(amp, np.cos)
            - driven_density(-amp, np.cos)) / (2 * amp)
out_phase = (driven_density(amp, np.sin)
             - driven_density(-amp, np.sin)) / (2 * amp)
driven = in_phase - 1j * out_phase
assert abs(driven - chi_ring[0, 1]) < 1e-4   # remainder is of order amp**2

# with flux the response is not symmetric in its two sites
assert abs(chi_ring[0, 1] - chi_ring[1, 0]) > 1e-2
# a uniform potential moves no charge, and charge is conserved
assert np.allclose(chi_ring.sum(axis=0), 0, atol=1e-10)
assert np.allclose(chi_ring.sum(axis=1), 0, atol=1e-10)

# ---------- symmetric ring: a degenerate level ----------
h_sym = -(np.ones((3, 3)) - np.eye(3))
Hs, Ns = two_electrons(h_sym, ring_U)
Es, Cs, Ws, rhos = spectrum(Hs, Ns)
check_all_residues(Hs, Ns, Es, Cs, Ws, rhos)
deg_energy = Ws[np.sum(np.abs(rhos)**2, axis=1) > 1e-8][0]
deg_res = contour_residue(deg_energy, Hs, Ns, Es[0], Cs[:, 0], Ws)
deg_rank = np.linalg.matrix_rank(deg_res, tol=1e-7)
assert deg_rank == 2

# ---------- worked example: symmetric dimer ----------
t, U = 1.0, 3.0


def dimer(U, v1=0.0, v2=0.0):
    return two_electrons(np.array([[v1, -t], [-t, v2]]), U)


for Utest in (0.5, U, 8.0):
    Ed, Cd, Wd, rd = spectrum(*dimer(Utest))
    root = np.sqrt(Utest**2 + 16 * t**2)
    R = level_residue((Utest + root) / 2, Wd, rd)
    expected = 0.5 * (1 - Utest / root) * np.array([[1, -1], [-1, 1]])
    assert abs(Ed[0] - (Utest - root) / 2) < 1e-10
    assert np.allclose(R, expected, atol=1e-10)

Hd, Nd = dimer(U)
Ed, Cd, Wd, rd = spectrum(Hd, Nd)
check_all_residues(Hd, Nd, Ed, Cd, Wd, rd)
bright = int(np.argmax(np.sum(np.abs(rd)**2, axis=1)))
W_b = Wd[bright]
R_b = level_residue(W_b, Wd, rd)
ground = Cd[:, 0]
covalent = abs(ground[1] + ground[2]) / np.sqrt(2)
ionic = abs(ground[0] + ground[3]) / np.sqrt(2)


def ground_density(v1, v2=0.0, repulsion=U):
    Hv, Nv = dimer(repulsion, v1, v2)
    c = np.linalg.eigh(Hv)[1][:, 0]
    return np.array([c @ n @ c for n in Nv])


step = 1e-4
static_fd = (ground_density(step) - ground_density(-step)) / (2 * step)
static = lehmann(0.0, Wd, rd)
assert np.allclose(static_fd, static[:, 0], atol=1e-7)

# causality: inverse transform of chi_11 before and after the kick
eta_c = 0.4
grid = np.linspace(-400, 400, 40001)
zc = grid + 1j * eta_c
chi_grid = np.sum(np.abs(rd[:, 0])**2 * (1 / (zc[:, None] - Wd)
                                       - 1 / (zc[:, None] + Wd)), axis=1)
inverse = {}
for tau in (-1.0, 1.0):
    y = chi_grid * np.exp(-1j * grid * tau)
    inverse[tau] = np.sum((y[1:] + y[:-1]) / 2) * (grid[1] - grid[0])
    inverse[tau] /= 2 * np.pi
Ut = expm(-1j * (Hd - Ed[0] * np.eye(4)))
after = 2 * (ground @ Nd[0] @ Ut @ Nd[0] @ ground).imag * np.exp(-eta_c)
assert abs(inverse[-1.0]) < 1e-4           # finite frequency window
assert abs(inverse[1.0] - after) < 1e-4

# tilted dimer: without parity the second singlet becomes visible
tilt = 0.5
Ht, Nt = dimer(U, tilt, -tilt)
Et, Ct, Wt, rt = spectrum(Ht, Nt)
check_all_residues(Ht, Nt, Et, Ct, Wt, rt)
visible = np.sum(np.abs(rt)**2, axis=1) > 1e-8
assert visible.sum() == 2
zt = 2.0 + 0.1j
combined = np.einsum('ki,kj,k->ij', rt, rt, 2 * Wt / (zt**2 - Wt**2))
assert np.allclose(combined,
                   linear_solve_response(zt, Ht, Nt, Et[0], Ct[:, 0]),
                   atol=1e-10)

# Kohn-Sham dimer: no repulsion, same hopping, same ground-state density
assert np.allclose(ground_density(0.0), ground_density(0.0, 0.0, 0.0),
                   atol=1e-10)
Ek, Ck, Wk, rk = spectrum(*dimer(0.0))
W_ks = Wk[np.sum(np.abs(rk)**2, axis=1) > 1e-8][0]
R_ks = level_residue(W_ks, Wk, rk)
assert abs(W_ks - W_b) > 0.1

# ---------- printed numbers ----------
h_eVfs = constants.h / constants.e * 1e15
hbar_eVfs = constants.hbar / constants.e * 1e15
eta = 0.1


def clean(x, digits=4):
    return f"{round(float(np.real(x)), digits) + 0.0:.{digits}f}"


def cplx(x):
    return f"{x.real:+.5f} {x.imag:+.5f} i"


print("SYMMETRIC DIMER")
print(f"hopping t = {t:.1f} eV, repulsion U = {U:.1f} eV")
print(f"ground energy = {clean(Ed[0])} eV")
print(f"ground state weights: covalent {covalent**2:.4f},"
      f" ionic {ionic**2:.4f}")
for k, w in enumerate(Wd):
    sign = -1 if rd[k, 0].real < 0 else 1
    kind = "triplet" if abs(Cd[1, k + 1] + Cd[2, k + 1]) < 1e-8 and \
        abs(Cd[0, k + 1]) < 1e-8 else "singlet"
    print(f"excitation {clean(w)} eV, {kind}, rho(1), rho(2) ="
          f" {clean(sign * rd[k, 0])}, {clean(sign * rd[k, 1])}")
print(f"residue at visible pole: 11 {clean(R_b[0, 0])},"
      f" 12 {clean(R_b[0, 1])}")
print(f"static chi_11, Lehmann = {static[0, 0].real:.6f} 1/eV")
print(f"static chi_11, finite difference = {static_fd[0]:.6f} 1/eV")
for w in (2.0, 6.0):
    print(f"chi_11 at {w:.1f} eV, eta = 0:"
          f" {lehmann(w, Wd, rd)[0, 0].real:+.5f} 1/eV")
print(f"chi_11 at {W_b:.1f} eV, eta = {eta} eV:"
      f" {cplx(complex(lehmann(W_b + 1j * eta, Wd, rd)[0, 0]))} 1/eV")
print(f"oscillation period after a kick = {h_eVfs / W_b:.4f} fs")
print(f"amplitude of chi_11(tau) ="
      f" {2 * R_b[0, 0].real / hbar_eVfs:.4f} 1/(eV fs)")
print(f"Kohn-Sham pole = {clean(W_ks)} eV,"
      f" residue 11 = {clean(R_ks[0, 0])}")
print("TILTED DIMER")
print(f"site energies = {tilt:+.1f}, {-tilt:+.1f} eV")
for k in np.where(visible)[0]:
    print(f"visible pole {Wt[k]:.4f} eV,"
          f" residue 11 = {abs(rt[k, 0])**2:.5f}")
print("RING WITH FLUX")
print(f"site energies = {ring_sites[0]:.1f}, {ring_sites[1]:.1f},"
      f" {ring_sites[2]:.1f} eV")
print(f"hopping size = {abs(hop):.1f} eV, phase per bond = {phase} rad,"
      f" U = {ring_U:.1f} eV")
print(f"drive: energy {drive_w} eV, eta {drive_eta} eV")
print(f"chi_12, driven system = {cplx(complex(driven))} 1/eV")
print(f"chi_12, Lehmann sum   = {cplx(complex(chi_ring[0, 1]))} 1/eV")
print(f"chi_21, Lehmann sum   = {cplx(complex(chi_ring[1, 0]))} 1/eV")
print(f"dark triplets {triplet.sum()}, visible singlets"
      f" {(~triplet).sum()}")
print("SYMMETRIC RING, NO FLUX")
print(f"hopping = {-h_sym[0, 1]:.1f} eV, U = {ring_U:.1f} eV")
print(f"degenerate visible level = {deg_energy:.4f} eV,"
      f" residue rank = {deg_rank}")
print("done: every assertion held")
```

It prints:

```
SYMMETRIC DIMER
hopping t = 1.0 eV, repulsion U = 3.0 eV
ground energy = -1.0000 eV
ground state weights: covalent 0.8000, ionic 0.2000
excitation 1.0000 eV, triplet, rho(1), rho(2) = 0.0000, 0.0000
excitation 4.0000 eV, singlet, rho(1), rho(2) = 0.4472, -0.4472
excitation 5.0000 eV, singlet, rho(1), rho(2) = 0.0000, 0.0000
residue at visible pole: 11 0.2000, 12 -0.2000
static chi_11, Lehmann = -0.100000 1/eV
static chi_11, finite difference = -0.100000 1/eV
chi_11 at 2.0 eV, eta = 0: -0.13333 1/eV
chi_11 at 6.0 eV, eta = 0: +0.08000 1/eV
chi_11 at 4.0 eV, eta = 0.1 eV: -0.02500 -1.99969 i 1/eV
oscillation period after a kick = 1.0339 fs
amplitude of chi_11(tau) = 0.6077 1/(eV fs)
Kohn-Sham pole = 2.0000 eV, residue 11 = 0.5000
TILTED DIMER
site energies = +0.5, -0.5 eV
visible pole 3.5687 eV, residue 11 = 0.19394
visible pole 5.5854 eV, residue 11 = 0.02165
RING WITH FLUX
site energies = 0.0, 0.5, -0.3 eV
hopping size = 1.0 eV, phase per bond = 0.4 rad, U = 3.0 eV
drive: energy 1.5 eV, eta 0.4 eV
chi_12, driven system = +0.14275 +0.00118 i 1/eV
chi_12, Lehmann sum   = +0.14275 +0.00118 i 1/eV
chi_21, Lehmann sum   = +0.11648 +0.04694 i 1/eV
dark triplets 3, visible singlets 5
SYMMETRIC RING, NO FLUX
hopping = 1.0 eV, U = 3.0 eV
degenerate visible level = 3.5429 eV, residue rank = 2
done: every assertion held
```
